# Integrating a 1/f noise spectrum over two separate decades: a numerical check

```python
# Result under test: noise with one-sided density S(f) = K/f has the variance
# K*ln(f2/f1) between f1 and f2, so 1 Hz-10 Hz and 1 kHz-10 kHz carry the same.
# K: noise constant in uV^2; f: frequency in Hz; S: density in uV^2/Hz;
# gamma: exponent of a general power-law spectrum, equal to K/f when gamma = 1.
import numpy as np
from scipy.integrate import quad
from scipy.fft import rfft, irfft, rfftfreq

K = 100.0
LOW = (1.0, 10.0)
HIGH = (1.0e3, 1.0e4)


def density(f, gamma=1.0):
    """Power-law density with the value K (in uV^2/Hz) at 1 Hz."""
    return K * f ** (-gamma)


def variance_by_quadrature(f1, f2, gamma=1.0):
    """Integrate the density over linear frequency."""
    value, _ = quad(density, f1, f2, args=(gamma,),
                    epsabs=0.0, epsrel=1e-10, limit=500)
    return value


def variance_formula(f1, f2):
    return K * np.log(f2 / f1)


# Quadrature against the logarithm, including a band that is not a decade
for band in (LOW, HIGH, (3.0, 50.0), (1.0, 1.0e4)):
    assert np.isclose(variance_by_quadrature(*band),
                      variance_formula(*band), rtol=1e-8)

var_low = variance_by_quadrature(*LOW)
var_high = variance_by_quadrature(*HIGH)
var_all = variance_by_quadrature(LOW[0], HIGH[1])
assert np.isclose(var_low, var_high, rtol=1e-8)
assert np.isclose(var_all, 4 * var_low, rtol=1e-8)

print(f"noise constant K = {K:.1f} uV^2")
for f in (*LOW, *HIGH):
    print(f"density at {f:.0f} Hz = {density(f):.4g} uV^2/Hz")
for name, band, var in (("1 Hz-10 Hz", LOW, var_low),
                        ("1 kHz-10 kHz", HIGH, var_high)):
    width = band[1] - band[0]
    print(f"{name}: width = {width:.0f} Hz")
    print(f"{name}: mean density = {var / width:.4g} uV^2/Hz")
    print(f"{name}: variance by quadrature = {var:.2f} uV^2")
    print(f"{name}: rms = {np.sqrt(var):.2f} uV")
print(f"ln 10 = {np.log(10.0):.4f}")
print(f"K ln 10 = {variance_formula(*LOW):.2f} uV^2")
print(f"K ln 10 in V^2 = {variance_formula(*LOW) * 1e-12:.4e} V^2")
print(f"1 Hz-10 kHz: variance = {var_all:.2f} uV^2")
print(f"1 Hz-10 kHz: rms = {np.sqrt(var_all):.2f} uV")

# Other exponents: the equality must fail by the predicted factor
for gamma in (0.9, 1.1):
    low = variance_by_quadrature(*LOW, gamma)
    high = variance_by_quadrature(*HIGH, gamma)
    predicted = 1000.0 ** (1.0 - gamma)
    assert np.isclose(high / low, predicted, rtol=1e-7)
    assert abs(high / low - 1.0) > 0.3
    print(f"gamma = {gamma}: variance 1 Hz-10 Hz = {low:.2f} uV^2")
    print(f"gamma = {gamma}: variance 1 kHz-10 kHz = {high:.2f} uV^2")
    print(f"gamma = {gamma}: ratio upper/lower = {high / low:.4f}")

# Time-domain test: white samples through a half-order summing filter
sample_rate = 1.0e5
n_total = 2 ** 22
n_keep = n_total // 2
n_records = 8
rng = np.random.default_rng(12345)
index = np.arange(1, n_keep)
response = np.concatenate(([1.0], np.cumprod((index - 0.5) / index)))
gain = rfft(response, n=n_total)
frequency = rfftfreq(n_keep, d=1.0 / sample_rate)
edge = n_keep // 10   # drop record ends, where the ideal filter rings

simulated = {LOW: [], HIGH: []}
for _ in range(n_records):
    white = rng.normal(0.0, np.sqrt(np.pi * K), n_total)
    # The second half is free of wrap-around from the circular convolution
    record = irfft(rfft(white) * gain, n=n_total)[n_keep:]
    spectrum = rfft(record)
    for band in simulated:
        inside = (frequency >= band[0]) & (frequency < band[1])
        filtered = irfft(np.where(inside, spectrum, 0.0), n=n_keep)
        simulated[band].append(np.mean(filtered[edge:-edge] ** 2))

sim_low = np.mean(simulated[LOW])
sim_high = np.mean(simulated[HIGH])
error_low = np.std(simulated[LOW], ddof=1) / np.sqrt(n_records)
error_high = np.std(simulated[HIGH], ddof=1) / np.sqrt(n_records)
# Lower band: about 4 per cent expected scatter, so 15 per cent is allowed.
# Upper band: tiny scatter plus a sine correction below one per cent.
assert abs(sim_low / variance_formula(*LOW) - 1.0) < 0.15
assert abs(sim_high / variance_formula(*HIGH) - 1.0) < 0.02

print(f"simulation: sampling rate = {sample_rate:.0f} Hz")
print(f"simulation: number of records = {n_records}")
print(f"simulation: length of a record = {n_keep / sample_rate:.2f} s")
print(f"simulated variance 1 Hz-10 Hz = {sim_low:.1f} uV^2")
print(f"its standard error = {error_low:.1f} uV^2")
print(f"simulated variance 1 kHz-10 kHz = {sim_high:.1f} uV^2")
print(f"its standard error = {error_high:.2f} uV^2")
print("no test failed")
```

It prints:

```
noise constant K = 100.0 uV^2
density at 1 Hz = 100 uV^2/Hz
density at 10 Hz = 10 uV^2/Hz
density at 1000 Hz = 0.1 uV^2/Hz
density at 10000 Hz = 0.01 uV^2/Hz
1 Hz-10 Hz: width = 9 Hz
1 Hz-10 Hz: mean density = 25.58 uV^2/Hz
1 Hz-10 Hz: variance by quadrature = 230.26 uV^2
1 Hz-10 Hz: rms = 15.17 uV
1 kHz-10 kHz: width = 9000 Hz
1 kHz-10 kHz: mean density = 0.02558 uV^2/Hz
1 kHz-10 kHz: variance by quadrature = 230.26 uV^2
1 kHz-10 kHz: rms = 15.17 uV
ln 10 = 2.3026
K ln 10 = 230.26 uV^2
K ln 10 in V^2 = 2.3026e-10 V^2
1 Hz-10 kHz: variance = 921.03 uV^2
1 Hz-10 kHz: rms = 30.35 uV
gamma = 0.9: variance 1 Hz-10 Hz = 258.93 uV^2
gamma = 0.9: variance 1 kHz-10 kHz = 516.62 uV^2
gamma = 0.9: ratio upper/lower = 1.9953
gamma = 1.1: variance 1 Hz-10 Hz = 205.67 uV^2
gamma = 1.1: variance 1 kHz-10 kHz = 103.08 uV^2
gamma = 1.1: ratio upper/lower = 0.5012
simulation: sampling rate = 100000 Hz
simulation: number of records = 8
simulation: length of a record = 20.97 s
simulated variance 1 Hz-10 Hz = 222.1 uV^2
its standard error = 5.6 uV^2
simulated variance 1 kHz-10 kHz = 230.7 uV^2
its standard error = 0.24 uV^2
no test failed
```
